# Recovering an Ion's Second Radial Moment from Two Periodic Cells: verification in Python

```python
"""Recover the second radial moment Q of a rigid spherical ion from two cells.

Result under test, in Hartree atomic units, for cubic cells of side L:
  E(L) = E0 - alpha*q**2/(2L) + 2*pi*q*Q/(3L**3) + S(L)
E     : electrostatic energy per cell, zero average potential, no nuclear self-energy
E0    : the same energy for the isolated ion
alpha : simple-cubic Madelung constant;  q : net charge of the ion
Q     : integral of (charge density)*r**2;  S : overlap energy between images
The ion is a point nucleus Z and one electron of density zeta^3/pi*exp(-2 zeta r).
For He+ (Z = zeta = 2) the target is Q = -3/4 bohr^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.special import erfc, roots_laguerre, eval_genlaguerre

PI = np.pi
SHELL_MAX = 400000


def count_lattice_shells(n_max):
    """Number of integer vectors with squared length 0, 1, ..., n_max."""
    m_max = int(np.sqrt(n_max))
    counts = np.zeros(n_max + 1, dtype=np.int64)
    counts[0] = 1
    for _ in range(3):
        new = counts.copy()
        for m in range(1, m_max + 1):
            new[m * m:] += 2 * counts[:n_max + 1 - m * m]
        counts = new
    return counts


shells = count_lattice_shells(SHELL_MAX)
shell_index = np.arange(1, SHELL_MAX + 1, dtype=float)
axis = np.arange(-10, 11)
norm2 = (axis[:, None, None]**2 + axis[None, :, None]**2 + axis[None, None, :]**2)
assert np.array_equal(np.bincount(norm2.ravel())[:101], shells[:101])


def madelung_ewald(eta):
    n = np.arange(1, 101, dtype=float)
    c = shells[1:101]
    real = np.sum(c * erfc(eta * np.sqrt(n)) / np.sqrt(n))
    g2 = 4 * PI**2 * n
    recip = 4 * PI * np.sum(c * np.exp(-g2 / (4 * eta**2)) / g2)
    return -(real + recip - 2 * eta / np.sqrt(PI) - PI / eta**2)


def madelung_neutral_cubes(n_cells):
    """Real-space sum of point charges in neutral unit cubes, average removed."""
    a = np.arange(-n_cells, n_cells + 1, dtype=float)
    d2 = a[:, None, None]**2 + a[None, :, None]**2 + a[None, None, :]**2
    d2[n_cells, n_cells, n_cells] = np.inf
    points = np.sum(1 / np.sqrt(d2))
    face = dblquad(lambda y, x: 1 / np.sqrt(x * x + y * y + 0.25),
                   -0.5, 0.5, -0.5, 0.5)[0]
    cube_integral = 6 * 0.25 * face
    average_potential = 2 * PI / 3 * (3 / 12)
    return -(points - (2 * n_cells + 1)**2 * cube_integral - average_potential)


alpha = madelung_ewald(2.0)
alpha_direct = madelung_neutral_cubes(60)
assert abs(alpha - madelung_ewald(1.6)) < 1e-11
# The truncated cube sum converges as the inverse square of its width.
assert abs(alpha - alpha_direct) < 2e-5


def form_factor(g, zeta):
    return (1 + g**2 / (4 * zeta**2))**-2


def periodic_energy(Z, zeta, L):
    """Explicit reciprocal sum; the far tail is replaced by its integral."""
    def pair(g):
        n_g = form_factor(g, zeta)
        return 0.5 * n_g**2 - Z * n_g
    g = 2 * PI * np.sqrt(shell_index) / L
    total = np.sum(shells[1:] * 4 * PI / (L**3 * g**2) * pair(g))
    g_cut = 2 * PI * np.sqrt(SHELL_MAX + 0.5) / L
    tail = quad(lambda t: pair(g_cut / t) * g_cut / t**2, 0, 1,
                epsabs=0, epsrel=1e-9)[0]
    return total + 2 / PI * tail - alpha * Z**2 / (2 * L)


def radial_density(r, zeta):
    return 4 * PI * r**2 * zeta**3 / PI * np.exp(-2 * zeta * r)


def isolated_properties(Z, zeta):
    """Q, E0 and electron self-repulsion by radial quadrature."""
    r_max = 40 / zeta
    def integrate(func, upper=r_max):
        return quad(func, 0, upper, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    second = integrate(lambda r: r**2 * radial_density(r, zeta))
    inverse = integrate(lambda r: radial_density(r, zeta) / r if r > 0 else 0.0)
    def enclosed(r):
        return integrate(lambda s: radial_density(s, zeta), r)
    repulsion = integrate(lambda r: enclosed(r) * radial_density(r, zeta) / r)
    return -second, repulsion - Z * inverse, repulsion


def two_cell_fit(E1, E2, L1, L2, q, madelung):
    A1 = E1 + madelung * q**2 / (2 * L1)
    A2 = E2 + madelung * q**2 / (2 * L2)
    Q = 3 * (A1 - A2) / (2 * PI * q * (L1**-3 - L2**-3))
    return Q, A1 - 2 * PI * q * Q / (3 * L1**3)


def overlap_function(R, Z, zeta):
    x = zeta * R
    return np.exp(-2 * x) / R * (2 * Z * (1 + x)
                                 - (1 + 11 * x / 8 + 3 * x**2 / 4 + x**3 / 6))


def overlap_energy(Z, zeta, L):
    R = L * np.sqrt(np.arange(1, 101))
    return 0.5 * np.sum(shells[1:101] * overlap_function(R, Z, zeta))


# Form factor against its defining radial integral.
for g in (0.7, 3.0, 8.0):
    direct = quad(lambda r: radial_density(r, 2.0) * np.sinc(g * r / PI),
                  0, 20, limit=200)[0]
    assert abs(direct - form_factor(g, 2.0)) < 1e-8

# Main recovery for He+.
Z, zeta, q = 2, 2.0, 1
L1, L2, L3 = 8.0, 12.0, 16.0
Q_direct, E0_direct, repulsion = isolated_properties(Z, zeta)
E1, E2, E3 = [periodic_energy(Z, zeta, L) for L in (L1, L2, L3)]
Q_fit, E0_fit = two_cell_fit(E1, E2, L1, L2, q, alpha)
assert abs(Q_direct + 0.75) < 1e-9
assert abs(Q_fit + 0.75) < 1e-6
assert abs(E0_fit - E0_direct) < 1e-8

# A third cell is predicted, not fitted.
E3_predicted = E0_fit - alpha * q**2 / (2 * L3) + 2 * PI * q * Q_fit / (3 * L3**3)
assert abs(E3_predicted - E3) < 1e-8

# Other charges and electron exponents.
other_results = []
for Z_o, zeta_o in ((3, 3.0), (2, 1.7)):
    q_o = Z_o - 1
    pair_o = [periodic_energy(Z_o, zeta_o, L) for L in (L1, L2)]
    Q_o, E0_o = two_cell_fit(*pair_o, L1, L2, q_o, alpha)
    Q_ref, E0_ref, _ = isolated_properties(Z_o, zeta_o)
    assert abs(Q_o - Q_ref) < 1e-6 and abs(E0_o - E0_ref) < 1e-8
    other_results.append((Z_o, zeta_o, q_o, Q_o, Q_ref))

# Overlap in cells that are too small.
f_integral = quad(lambda R: 4 * PI * R**2 * overlap_function(R, Z, zeta), 0, 20)[0]
assert abs(f_integral + 4 * PI * q * Q_direct / 3) < 1e-8
small_L = (3.0, 4.0)
small_E = [periodic_energy(Z, zeta, L) for L in small_L]
small_S = [overlap_energy(Z, zeta, L) for L in small_L]
for L, E, S in zip(small_L, small_E, small_S):
    remainder = E - (E0_direct - alpha * q**2 / (2 * L)
                     + 2 * PI * q * Q_direct / (3 * L**3))
    assert abs(remainder - S) < 1e-8
assert abs(small_S[0]) > 1e-5
Q_small = two_cell_fit(*small_E, *small_L, q, alpha)[0]

# Sensitivity to the monopole term and to energy errors.
Q_no_monopole = two_cell_fit(E1, E2, L1, L2, q, 0.0)[0]
alpha_rounded = round(alpha, 2)
Q_rounded = two_cell_fit(E1, E2, L1, L2, q, alpha_rounded)[0]
shift_formula = (3 * q * (alpha_rounded - alpha) / (4 * PI)
                 * L1**2 * L2**2 / (L1**2 + L1 * L2 + L2**2))
assert abs(Q_rounded - Q_fit - shift_formula) < 1e-9
noise = 1e-6
Q_noise = abs(two_cell_fit(E1 + noise, E2 - noise, L1, L2, q, alpha)[0] - Q_fit)
Q_noise_large = abs(two_cell_fit(E2 + noise, E3 - noise, L2, L3, q, alpha)[0]
                    - two_cell_fit(E2, E3, L2, L3, q, alpha)[0])
assert Q_noise_large > Q_noise


def relaxed_energy(k, size=9):
    """Lowest s eigenvalue of the He+ Hamiltonian minus k*r**2."""
    x, w = roots_laguerre(40)
    values, slopes = [], []
    for n in range(size):
        scale = 1 / np.sqrt((n + 1) * (n + 2))
        poly = eval_genlaguerre(n, 2, x)
        dpoly = -eval_genlaguerre(n - 1, 3, x) if n else np.zeros_like(x)
        values.append(scale * poly)
        slopes.append(scale * (dpoly - poly / 2))
    F, D = np.array(values), np.array(slopes)
    weight = w * x**2
    potential = -Z * 2 * zeta / x - k * x**2 / (4 * zeta**2)
    H = 2 * zeta**2 * (D * weight) @ D.T + (F * weight * potential) @ F.T
    return np.linalg.eigvalsh((H + H.T) / 2)[0]


# Spherical relaxation, neglected by the rigid model.
C_formula = 129 / (4 * zeta**6)
step = 1e-3
e_zero = relaxed_energy(0.0)
C_numeric = -(relaxed_energy(step) + relaxed_energy(-step) - 2 * e_zero) / (2 * step**2)
assert abs(e_zero + 2) < 1e-10
assert abs(C_numeric / C_formula - 1) < 1e-3
k1, k2 = [2 * PI / (3 * L**3) for L in (L1, L2)]
Q_relaxed = (relaxed_energy(k1) - relaxed_energy(k2)) / (k1 - k2)
Q_relaxed_formula = -0.75 - C_formula * (k1 + k2)
# Third-order response is a few percent of the second-order shift at most.
assert abs(Q_relaxed - Q_relaxed_formula) < 0.05 * C_formula * (k1 + k2)

bohr_angstrom = constants.physical_constants["Bohr radius"][0] / constants.angstrom
print(f"Madelung constant, Ewald: {alpha:.9f} (no unit)")
print(f"Madelung constant, neutral cubes: {alpha_direct:.6f} (no unit)")
print(f"He+ nuclear charge, net charge: {Z}, {q} e")
print(f"He+ electron exponent: {zeta:.1f} bohr^-1")
print(f"Q by radial quadrature: {Q_direct:.8f} bohr^2")
print(f"E0 by radial quadrature: {E0_direct:.8f} hartree")
print(f"Electron self-repulsion inside E0: {repulsion:.6f} hartree")
for L, E in ((L1, E1), (L2, E2), (L3, E3)):
    mono = -alpha * q**2 / (2 * L)
    print(f"L = {L:.0f} bohr: periodic energy E = {E:.9f} hartree")
    print(f"L = {L:.0f} bohr: monopole term = {mono:.9f} hartree")
    print(f"L = {L:.0f} bohr: A = E - monopole = {E - mono:.9f} hartree")
print(f"A(8) - A(12): {(E1 - E2 + alpha * q**2 / 2 * (1 / L1 - 1 / L2)):.9f} hartree")
print(f"1/L1^3 - 1/L2^3: {L1**-3 - L2**-3:.9f} bohr^-3")
print(f"Recovered Q: {Q_fit:.7f} bohr^2")
print(f"Recovered Q, converted: {Q_fit * bohr_angstrom**2:.6f} angstrom^2")
print(f"Recovered E0: {E0_fit:.8f} hartree")
print(f"Predicted E at L = 16 bohr: {E3_predicted:.9f} hartree")
for Z_o, zeta_o, q_o, Q_o, Q_ref in other_results:
    print(f"Test ion Z={Z_o}, zeta={zeta_o:.1f} bohr^-1, q={q_o}: "
          f"Q fit {Q_o:.6f}, direct {Q_ref:.6f} bohr^2")
print(f"Q if monopole term is kept: {Q_no_monopole:.4f} bohr^2")
print(f"Q with alpha = {alpha_rounded:.2f}: {Q_rounded:.5f} bohr^2")
print(f"Energy error assumed, opposite signs: {noise * 1e6:.1f} microhartree")
print(f"Resulting Q error, cells 8 and 12 bohr: {Q_noise:.6f} bohr^2")
print(f"Resulting Q error, cells 12 and 16 bohr: {Q_noise_large:.6f} bohr^2")
for L, S in zip(small_L, small_S):
    print(f"Overlap energy S at L = {L:.0f} bohr: {S:.4e} hartree")
print(f"Overlap energy S at L = 8 bohr: {overlap_energy(Z, zeta, L1):.2e} hartree")
print(f"Q from cells 3 and 4 bohr: {Q_small:.5f} bohr^2")
print(f"k at L = 8 and 12 bohr: {k1:.7f}, {k2:.7f} hartree/bohr^2")
print(f"Relaxation coefficient C, formula: {C_formula:.6f} bohr^4/hartree")
print(f"Relaxation coefficient C, diagonalized: {C_numeric:.6f} bohr^4/hartree")
print(f"Isolated one-electron energy: {e_zero:.8f} hartree")
print(f"Q from relaxed energies, diagonalized: {Q_relaxed:.6f} bohr^2")
print(f"Q from relaxed energies, second order: {Q_relaxed_formula:.6f} bohr^2")
print("checks complete")
```

Running it gives:

```
Madelung constant, Ewald: 2.837297479 (no unit)
Madelung constant, neutral cubes: 2.837299 (no unit)
He+ nuclear charge, net charge: 2, 1 e
He+ electron exponent: 2.0 bohr^-1
Q by radial quadrature: -0.75000000 bohr^2
E0 by radial quadrature: -3.37500000 hartree
Electron self-repulsion inside E0: 0.625000 hartree
L = 8 bohr: periodic energy E = -3.555399054 hartree
L = 8 bohr: monopole term = -0.177331092 hartree
L = 8 bohr: A = E - monopole = -3.378067962 hartree
L = 12 bohr: periodic energy E = -3.494129754 hartree
L = 12 bohr: monopole term = -0.118220728 hartree
L = 12 bohr: A = E - monopole = -3.375909026 hartree
L = 16 bohr: periodic energy E = -3.464049041 hartree
L = 16 bohr: monopole term = -0.088665546 hartree
L = 16 bohr: A = E - monopole = -3.375383495 hartree
A(8) - A(12): -0.002158936 hartree
1/L1^3 - 1/L2^3: 0.001374421 bohr^-3
Recovered Q: -0.7500000 bohr^2
Recovered Q, converted: -0.210021 angstrom^2
Recovered E0: -3.37500000 hartree
Predicted E at L = 16 bohr: -3.464049041 hartree
Test ion Z=3, zeta=3.0 bohr^-1, q=2: Q fit -0.333333, direct -0.333333 bohr^2
Test ion Z=2, zeta=1.7 bohr^-1, q=1: Q fit -1.038062, direct -1.038062 bohr^2
Q if monopole term is kept: -21.2845 bohr^2
Q with alpha = 2.84: -0.73044 bohr^2
Energy error assumed, opposite signs: 1.0 microhartree
Resulting Q error, cells 8 and 12 bohr: 0.000695 bohr^2
Resulting Q error, cells 12 and 16 bohr: 0.002854 bohr^2
Overlap energy S at L = 3 bohr: -2.7993e-04 hartree
Overlap energy S at L = 4 bohr: -9.2763e-06 hartree
Overlap energy S at L = 8 bohr: -3.94e-12 hartree
Q from cells 3 and 4 bohr: -0.75604 bohr^2
k at L = 8 and 12 bohr: 0.0040906, 0.0012120 hartree/bohr^2
Relaxation coefficient C, formula: 0.503906 bohr^4/hartree
Relaxation coefficient C, diagonalized: 0.503913 bohr^4/hartree
Isolated one-electron energy: -2.00000000 hartree
Q from relaxed energies, diagonalized: -0.752703 bohr^2
Q from relaxed energies, second order: -0.752672 bohr^2
checks complete
```
